# The transverse soft-mode correlation length in high-permittivity films

**The estimate from dimensions**

A polarisation $P$ that varies in space costs energy in two ways. Displacing the soft mode costs an energy density of order $aP^2$, and bending the polarisation profile costs one of order $g(\nabla P)^2$. The stiffness $a$ has units J m/C² and the gradient coefficient $g$ has units J m³/C². Their ratio is an area, so the length these two coefficients can form is

$$\xi\sim\sqrt{g/a}.$$

The stiffness follows from the permittivity. In a uniform field $E$ the polarisation is $P=E/a$. In a material of large relative permittivity $\varepsilon_s$ it is also close to $\varepsilon_0\varepsilon_sE$. Hence $a\approx1/(\varepsilon_0\varepsilon_s)$ and

$$\xi\approx\sqrt{g\,\varepsilon_0\varepsilon_s}.$$

With $g=10^{-10}$ J m³/C² and $\varepsilon_s=300$, the square root is that of $10^{-10}\times8.85\times10^{-12}\times300=2.7\times10^{-19}$ m², which gives 0.5 nm. For $\varepsilon_s=20000$ the length grows by $\sqrt{20000/300}=8.2$, to about 4 nm.

This argument leaves three things open: the numerical factor, the direction of $P$ relative to its variation, and the strength of field up to which the result holds.

**The transverse length**

Take the energy density

$$f=\tfrac12aP^2+\tfrac12g|\nabla P|^2-EP,$$

with isotropic $g$, linear response and variation along one direction $z$. The factor $\tfrac12$ in the gradient term is a convention that fixes the meaning of $g$. Vary $P$ by $\delta P$, with $\delta P=0$ at the ends:

$$\delta F=\int(aP\,\delta P+gP'\,\delta P'-E\,\delta P)\,dz=\int(aP-gP''-E)\,\delta P\,dz.$$

The second form follows from integrating $gP'\delta P'$ by parts. Since $\delta P$ is arbitrary,

$$aP-gP''=E, \tag{1}$$

where $E$ is the total macroscopic field, including any field that the polarisation itself produces.

Everything other than the soft mode, chiefly the electrons, responds with a background permittivity $\varepsilon_b$, so $D=\varepsilon_0\varepsilon_bE+P$. For uniform $P=E/a$ this must equal $\varepsilon_0\varepsilon_sE$, and therefore

$$a=\frac{1}{\varepsilon_0\Delta},\qquad \Delta=\varepsilon_s-\varepsilon_b.$$

Now let $P$ point along $x$ and vary along $z$. Then $\nabla\cdot\mathbf P=0$, so there is no bound charge. In statics $\nabla\times\mathbf E=0$ requires $dE_x/dz=0$, so the variation of $P$ creates no varying field that could act back on it. To probe the decay, apply a local force of unit strength on the sheet $z=0$ in place of $E$:

$$aP-gP''=\delta(z).$$

Away from the sheet the bounded solution is $P=Ce^{-|z|/\xi_T}$ with $a=g/\xi_T^2$. Integrating across the sheet gives $-g[P'(0^+)-P'(0^-)]=2gC/\xi_T=1$, so $C=\xi_T/2g$. The decay length is

$$\xi_T=\sqrt{g/a}=\sqrt{g\,\varepsilon_0(\varepsilon_s-\varepsilon_b)}. \tag{2}$$

The same length appears in the soft-mode spectrum. Add an inertial term $\mu\ddot P$ to the left of (1), set $E=0$, and insert $P\propto e^{i(qz-\omega t)}$. Then $\mu\omega^2=a+gq^2$, or

$$\omega^2(q)=\omega^2(0)\,(1+\xi_T^2q^2).$$

This neglects damping, and also the coupling to light that matters at very small $q$. It shows how softening lengthens the correlations: as $\omega^2(0)\propto a$ falls, $\xi_T$ grows as $1/\omega(0)$.

The name "correlation length" is justified by equipartition. In the classical regime each Fourier component of the plane-averaged $P$ has mean square proportional to $k_BT/(a+gq^2)$, which is the static response times $k_BT$, so correlations between planes decay over $\xi_T$. When the mode quantum is not small compared with $k_BT$, the mean square is no longer proportional to the static response. Throughout this text $\xi_T$ means the decay length of that response.

**Comparison with the estimate**

Take $\varepsilon_b=6$, a rough value. For $\varepsilon_s=300$ the stiffness is $3.842\times10^8$ J m/C², and

$$\xi_T=\sqrt{\frac{10^{-10}}{3.842\times10^{8}}}\ \text{m}=0.51\ \text{nm}.$$

For $\varepsilon_s=20000$ it is $5.649\times10^6$ J m/C², and $\xi_T=4.2$ nm. The background lowers the first length by one per cent and is negligible in the second, so the quick estimate stands. If the gradient energy were written as $g|\nabla P|^2$ with the same number for $g$, both lengths would be $\sqrt2$ larger, 0.72 and 6.0 nm. Since $\xi_T\propto\sqrt g$, a factor of two in $g$ has the same effect.

**Polarisation along its own variation**

In a gate capacitor the field is normal to the film, and $P$ varies along its own direction. There is now bound charge. Without free charge in the film, $\nabla\cdot\mathbf D=0$ makes $D$ constant, so $E=(D-P)/(\varepsilon_0\varepsilon_b)$. Insert this in (1) and collect the terms in $P$:

$$\left(a+\frac1{\varepsilon_0\varepsilon_b}\right)P-gP''=\frac{D}{\varepsilon_0\varepsilon_b}.$$

The bracket is

$$\frac1{\varepsilon_0}\left(\frac1\Delta+\frac1{\varepsilon_b}\right)=\frac{\varepsilon_s}{\varepsilon_0\varepsilon_b\Delta},$$

so the decay length is

$$\xi_L=\sqrt{\frac{g\,\varepsilon_0\varepsilon_b\Delta}{\varepsilon_s}}=\xi_T\sqrt{\frac{\varepsilon_b}{\varepsilon_s}}. \tag{3}$$

For $\varepsilon_s\gg\varepsilon_b$ this tends to $\sqrt{g\varepsilon_0\varepsilon_b}$, which does not depend on the softening. It is 0.072 nm at permittivity 300 and 0.073 nm at 20000. The 4 nm length is therefore not the thickness of a dead layer under a gate.

**A film with clamped faces**

Let the film have thickness $L$ and $P=0$ at both faces. If the faces imposed $P'=0$ instead, uniform polarisation would satisfy every condition and there would be no size effect in this model.

With $z$ measured from the middle, the solution in either geometry is

$$P=P_\infty\left[1-\frac{\cosh(z/\xi)}{\cosh(L/2\xi)}\right],$$

where $P_\infty$ is the uniform solution. Since $\int_{-L/2}^{L/2}\cosh(z/\xi)\,dz=2\xi\sinh(L/2\xi)$, the average is

$$\bar P=P_\infty[1-t(\xi)],\qquad t(\xi)=\frac{2\xi}{L}\tanh\frac{L}{2\xi}.$$

For a field in the plane, $E$ is uniform and $P_\infty=\varepsilon_0\Delta E$. Averaging $D$ gives

$$\varepsilon_\parallel=\varepsilon_b+\Delta\,[1-t(\xi_T)].$$

For a field along the normal, $D$ is uniform and $P_\infty=D\Delta/\varepsilon_s$. The mean field is

$$\bar E=\frac{D-\bar P}{\varepsilon_0\varepsilon_b}=\frac{D}{\varepsilon_0\varepsilon_b}\left[1-\frac{\Delta}{\varepsilon_s}+\frac{\Delta}{\varepsilon_s}t(\xi_L)\right].$$

Because $1-\Delta/\varepsilon_s=\varepsilon_b/\varepsilon_s$, the film permittivity $\varepsilon_\perp=D/(\varepsilon_0\bar E)$ obeys

$$\frac1{\varepsilon_\perp}=\frac1{\varepsilon_s}+\frac{\Delta}{\varepsilon_b\varepsilon_s}\,t(\xi_L).$$

The shorter length does the greater damage. For $L\gg\xi_T$ and $\varepsilon_s\gg\varepsilon_b$, the fractional loss of $\varepsilon_\parallel$ is $2\xi_T/L$. The fractional rise of $1/\varepsilon_\perp$ is $(\varepsilon_s/\varepsilon_b)(2\xi_L/L)=\sqrt{\varepsilon_s/\varepsilon_b}\,(2\xi_T/L)$. The poorly polarised layers are in series with the film, and their low permittivity outweighs their thinness.

**A 9 nm rutile TiO₂ film**

Take the $c$ axis along the field in both geometries, a rough $\varepsilon_s=170$ at 300 K, and a mean field of 0.1 MV/cm. The value of $g$ is kept as an assumed order of magnitude; it is not a rutile datum. Equations (2) and (3) give $\xi_T=0.38$ nm and $\xi_L=0.072$ nm, with $t(\xi_T)=0.085$ and $t(\xi_L)=0.016$. Then

$$\varepsilon_\parallel=6+164\,(1-0.0847)=156,$$

$$\varepsilon_\perp=\frac{170}{1+164\times0.0159/6}=118.$$

Relative to 170, the losses are 8% and 30%. The second figure is sensitive to the background: with $\varepsilon_b=8.4$, a rough value for the electronic permittivity of rutile along $c$, the same formulas give $\varepsilon_\perp=125$, a loss of 26%, while $\varepsilon_\parallel$ stays at 156. The normal-field capacitance is about 12 µF/cm². The equivalent oxide thickness (EOT), $3.9L/\varepsilon_\perp$, rises from 0.21 nm without dead layers to 0.30 nm.

The film also stiffens the in-plane soft mode. Its lowest clamped profile is half a sine wave with $q=\pi/L$, so the frequency rises by the factor $\sqrt{1+(\pi\xi_T/L)^2}$, or 0.9%.

A length of 0.07 nm lies below the spacing of atomic planes, where a continuum cannot be trusted. On planes a distance $d$ apart, $P''$ becomes $(P_{n+1}+P_{n-1}-2P_n)/d^2$. Inserting $P_n\propto e^{-nd/\xi_d}$ in the equation without a source gives $2\cosh(d/\xi_d)-2=d^2/\xi^2$, that is,

$$2\sinh\frac{d}{2\xi_d}=\frac d\xi.$$

For a chosen $d=0.3$ nm, about the rutile $c$ lattice constant, the transverse length hardly changes, from 0.38 to 0.39 nm, and $\varepsilon_\parallel$ becomes 155. The longitudinal length becomes 0.10 nm and $\varepsilon_\perp$ drops to 85, with an EOT of 0.41 nm. Here the outermost planes are held at $P=0$ and each counts for half a spacing. The transverse length is thus robust against discreteness. The normal-field loss is not: it depends on the plane spacing and on exactly where $P$ is clamped, so this model does not fix its size. With $c$ along the normal the TiO₂ planes of rutile are only $c/2\approx0.15$ nm apart, and that spacing gives $\varepsilon_\perp\approx105$ and an EOT of 0.34 nm instead.

**Tuning by a field**

For a given quartic coefficient, the softer the mode, the smaller the field that drives it out of its linear range. Add $\tfrac14bP^4$ to $f$, with an assumed $b=8\times10^9$ J m⁵/C⁴. The uniform state obeys $E=aP+bP^3$. A small transverse variation $u$ of its magnitude obeys, to first order, $(a+3bP^2)u-gu''=0$, so

$$\xi_T(E)=\sqrt{g/K},\qquad K=a+3bP^2.$$

The length has fallen by $\sqrt2$ when $3bP^2=a$. At that point $P=\sqrt{a/3b}$ and $bP^3=aP/3$, so the field is

$$E^*=\frac43\,a\sqrt{\frac{a}{3b}}.$$

This is 0.65 MV/cm for permittivity 300 but only about 1 kV/cm for 20000. At 0.1 MV/cm the first length is still 0.50 nm, while the second has collapsed from 4.2 to 0.6 nm. The 4 nm estimate is a low-field value.

At 1 MV/cm the order is reversed: the material that began at 20000 has permittivity 94, below the 114 of the one that began at 300. To see why, hold $E$ and $b$ fixed and change $a$. Differentiating $E=aP+bP^3$ gives $dP/da=-P/K$, and then

$$\frac{dK}{da}=1+6bP\frac{dP}{da}=1-\frac{6bP^2}{K}=\frac{a-3bP^2}{K}.$$

Above $E^*$ this is negative. A softer mode polarises further, and the quartic term then stiffens it by more than the softening gained.

**Beside real gate stacks**

A permittivity of 170 is a reasonable rough figure for rutile along $c$; 20000 is far above that of room-temperature gate dielectrics. Across $c$, with a rough permittivity of 90 and the same $g$, $\xi_T$ is 0.27 nm. At 400 K, if the permittivity falls by a rough 0.1% per kelvin, it is 0.36 nm. At 1 MV/cm the assumed $b$ gives 0.31 nm. These corrections leave the transverse length at a few tenths of a nanometre.

For the screening length assumed below, the largest of the corrections computed here for the capacitance comes from the electrodes, so far taken as ideal. If the field decays inside each metal as $e^{-z/\lambda}$, with a rough $\lambda=0.05$ nm and unit permittivity, the two electrodes add $2\times3.9\times0.05=0.39$ nm of EOT. That is comparable with the film's own EOT, 0.30 nm in the continuum and 0.41 nm on discrete planes, and brings the total to 0.7 or 0.8 nm. The electrode term is proportional to $\lambda$; below about 0.015 nm it would be smaller than the 0.12 nm shift from discreteness. Two metal electrodes describe a metal–insulator–metal capacitor; a transistor gate has one metal and a semiconductor channel, whose contribution is not treated here. An interfacial silicon oxide layer would add its full thickness as well.

The mean field is a tenth of a rough breakdown field of 1 MV/cm. At the faces, where $P=0$, the model field is larger by $\varepsilon_\perp/\varepsilon_b$, about 2 MV/cm. It is confined to a layer thinner than a plane spacing, so it should not be compared directly with a macroscopic breakdown strength. For a clean, flat 1 eV barrier at zero bias and the free-electron mass, tunnelling through 9 nm is suppressed by a factor of about $10^{-40}$, and thermionic emission at 300 K gives about $2\times10^{-10}$ A/cm², without image lowering. The tunnelling exponent scales as the square root of the mass, so half the mass gives about $10^{-28}$. Tilting the barrier by 0.09 V gives about $10^{-39}$, and by 0.9 V about $10^{-29}$. Image lowering of 0.04 to 0.05 eV would raise the thermionic current several times. Defects or a lower barrier would raise the leakage further.

## Computed results

```
Gradient coefficient g: 1.0e-10 J m^3/C^2
Assumed quartic coefficient b: 8.0e+09 J m^5/C^4
Background permittivity (rough): 6
Model permittivity 300:
  stiffness a: 3.842e+08 J m/C^2
  transverse length: 0.510 nm
  same, gradient energy without half: 0.722 nm
  longitudinal length: 0.0722 nm
  field reducing length by sqrt 2: 0.64802 MV/cm
  at 0.1 MV/cm: permittivity 288.4, length 0.500 nm
  at 1.0 MV/cm: permittivity 114.3, length 0.310 nm
Model permittivity 20000:
  stiffness a: 5.649e+06 J m/C^2
  transverse length: 4.208 nm
  same, gradient energy without half: 5.950 nm
  longitudinal length: 0.0729 nm
  field reducing length by sqrt 2: 0.00116 MV/cm
  at 0.1 MV/cm: permittivity 419.8, length 0.605 nm
  at 1.0 MV/cm: permittivity 93.8, length 0.279 nm
TiO2 film: thickness 9.0 nm, plane spacing 0.3 nm
Rough permittivity along c, across c: 170, 90
Mean field: 0.10 MV/cm; voltage across film: 0.090 V
Transverse length: 0.381 nm
Longitudinal length: 0.0716 nm
Lost fraction t, transverse: 0.0847
Lost fraction t, longitudinal: 0.0159
Film permittivity, in-plane field: 156.1
Film permittivity, normal field: 118.5
Clamped mode frequency rise: 0.88 %
Capacitance, normal field: 11.66 uF/cm2
EOT without dead layers: 0.206 nm
EOT with dead layers: 0.296 nm
Field at face, normal case: 1.97 MV/cm
Neglected effects for the TiO2 film:
  lattice transverse length: 0.391 nm
  lattice longitudinal length: 0.101 nm
  lattice permittivity, in-plane field: 155.1
  lattice permittivity, normal field: 84.6
  lattice EOT: 0.415 nm
  metal screening length (rough): 0.05 nm
  EOT added by two metal electrodes: 0.39 nm
  at 0.1 MV/cm: permittivity 168.8, length 0.380 nm
  at 1.0 MV/cm: permittivity 113.1, length 0.308 nm
  transverse length for P across c: 0.273 nm
  rough permittivity slope: -0.1 % per K
  transverse length at 400 K: 0.361 nm
  rough breakdown field / mean field: 10
  barrier 1.0 eV, free-electron mass: log10 tunnelling -40.0
  thermionic current at 300 K: 1.7e-10 A/cm2
```
